# Gailitis' theorem for resonance-averaged cross sections at a threshold: verification in Python

```python
"""Gailitis averaging over a Rydberg resonance series (atomic units, ion charge 1).

Claim tested: chi = all-channel S matrix at the new threshold, P = |chi|^2.
Averaged over one period of the effective quantum number nu below threshold,
  <|S_ij|^2> = P_ij + P_ic P_cj / sum_k P_kc     (one closed channel c)
  <S_ij>     = chi_ij, so the averaged strength from i (added amplitude
  squared plus inelastic) is continuous. For an ion this is not the total cross
  section: elastic scattering also contains the Coulomb amplitude and its
  interference with the added one.
S below threshold is found by direct matching of a coupled-channel model to
decaying Whittaker functions; chi is found from outgoing waves at threshold.
Amplitudes refer to h+ = F - iG (outgoing) and h- = F + iG (incoming).
"""
import numpy as np
import mpmath as mp
from scipy.special import hankel1
from scipy.linalg import solve_discrete_lyapunov

RADIUS = 2.0
E_NEW = 0.6
OPEN_THRESHOLDS = [0.0, 0.3]
V3 = np.array([[-2.0, 0.30, 0.25],
               [0.30, -2.0, 0.35],
               [0.25, 0.35, -2.0]])
V4 = np.array([[-2.0, 0.30, 0.25, 0.40],
               [0.30, -2.0, 0.35, -0.30],
               [0.25, 0.35, -2.0, 0.30],
               [0.40, -0.30, 0.30, -1.2]])


def coulomb_outgoing(k, r):
    """Flux-normalized s-wave F - iG and its r derivative."""
    eta, rho = -1.0 / k, k * r
    f0, f1 = [complex(mp.coulombf(l, eta, rho)).real for l in (0, 1)]
    g0, g1 = [complex(mp.coulombg(l, eta, rho)).real for l in (0, 1)]
    slope, root = 1 / rho + eta, np.sqrt(1 + eta**2)
    df, dg = slope * f0 - root * f1, slope * g0 - root * g1
    return (f0 - 1j * g0) / np.sqrt(k), (df - 1j * dg) * np.sqrt(k)


def threshold_outgoing(r):
    """Zero-energy limit of the outgoing s wave and its r derivative."""
    x = np.sqrt(8 * r)
    return np.sqrt(np.pi * r) * hankel1(1, x), np.sqrt(2 * np.pi) * hankel1(0, x)


def decaying(nu, r):
    """Decaying s-wave solution and r derivative, common scale removed."""
    x = mp.mpf(2 * r) / nu
    w, w_up = mp.whitw(nu, 0.5, x), mp.whitw(nu + 1, 0.5, x)
    w, w_up = mp.re(w), mp.re(w_up)
    dw = ((x / 2 - nu) * w - w_up) / r
    size = mp.sqrt(w**2 + dw**2)
    return float(w / size), float(dw / size)


# Open-channel waves vary slowly with energy: polynomial interpolation in E.
E_MID, E_HALF, N_FIT = E_NEW + 0.0075, 0.0135, 7
fit_x = np.cos(np.pi * (np.arange(N_FIT) + 0.5) / N_FIT)
fit_y = np.array([[v for t in OPEN_THRESHOLDS for v in coulomb_outgoing(
    np.sqrt(2 * (E_MID + E_HALF * x - t)), RADIUS)] for x in fit_x])
fit_c = np.linalg.solve(np.vander(fit_x, N_FIT).astype(complex), fit_y)


def open_waves(energy):
    row = np.vander([(energy - E_MID) / E_HALF], N_FIT)[0] @ fit_c
    return row[0::2], row[1::2]


def scatter(energy, potential, new_wave, new_is_open):
    """Match the core solution to outer waves; return outgoing/incoming matrix."""
    size = len(potential)
    n_new = size - 2
    levels = np.array(OPEN_THRESHOLDS + [E_NEW] * n_new)
    q2, u = np.linalg.eigh(2 * np.diag(energy - levels) - 2 * potential)
    q = np.sqrt(q2 + 0j)
    value = (u * (np.sin(q * RADIUS) / q)) @ u.T
    deriv = (u * np.cos(q * RADIUS)) @ u.T
    h, dh = open_waves(energy)
    h = np.concatenate([h, [new_wave[0]] * n_new])
    dh = np.concatenate([dh, [new_wave[1]] * n_new])
    n_in = size if new_is_open else 2
    left = deriv * h - value * dh
    right = -(deriv * h.conj() - value * dh.conj())[:, :n_in]
    return np.linalg.solve(left, right)[:n_in]


# ---- Contour representation of the Coulomb tail --------------------------
def contour(l, kappa, r, path):
    def integrand(s):
        if s == kappa:
            return mp.mpf(0)
        phase = (mp.log(s - kappa) - mp.log(s + kappa)) / kappa
        return mp.exp(r * s + phase) * (s * s - kappa * kappa)**l
    return r**(l + 1) * mp.quad(integrand, path)


nu_test = mp.mpf('6.3')
kap = 1 / nu_test
path_below = [kap, mp.mpf(1), mp.mpc(0, 1), mp.mpc(-5, 1), mp.mpc(-45, 1)]
contour_error = 0.0
for l in (0, 1):
    waves = [contour(l, kap, r, path_below) for r in (1, 2)]
    dec = [mp.im(mp.exp(-1j * mp.pi * nu_test) * w) for w in waves]
    ref = [mp.re(mp.whitw(nu_test, l + 0.5, 2 * kap * r)) for r in (1, 2)]
    contour_error = max(contour_error, abs(dec[1] / dec[0] - ref[1] / ref[0]))
    reg = [r**(l + 1) * mp.exp(-kap * r)
           * mp.hyp1f1(l + 1 - nu_test, 2 * l + 2, 2 * kap * r) for r in (1, 2)]
    contour_error = max(contour_error, abs(
        mp.im(waves[1]) / mp.im(waves[0]) - reg[1] / reg[0]))
k_test = mp.mpf('0.5')
path_above = [1j * k_test, 1j * (k_test + 1),
              -5 + 1j * (k_test + 1), -45 + 1j * (k_test + 1)]
waves = [contour(1, 1j * k_test, r, path_above) for r in (1, 2)]
ref = [mp.coulombg(1, -1 / k_test, k_test * r)
       + 1j * mp.coulombf(1, -1 / k_test, k_test * r) for r in (1, 2)]
contour_error = float(max(contour_error,
                          abs(waves[1] / waves[0] - ref[1] / ref[0])))
assert contour_error < 1e-7

# ---- Threshold matrices and continuity from above ------------------------
chi3 = scatter(E_NEW, V3, threshold_outgoing(RADIUS), True)
chi4 = scatter(E_NEW, V4, threshold_outgoing(RADIUS), True)
for chi in (chi3, chi4):
    assert np.allclose(chi.conj().T @ chi, np.eye(len(chi)), atol=1e-8)
    assert np.allclose(chi, chi.T, atol=1e-8)
P3, P4 = abs(chi3)**2, abs(chi4)**2
above_shift = {}
for k in (0.2, 0.1):
    s_above = scatter(E_NEW + k * k / 2, V3, coulomb_outgoing(k, RADIUS), True)
    above_shift[k] = np.max(abs(abs(s_above)**2 - P3))
assert above_shift[0.1] < 0.05 and above_shift[0.1] < 0.35 * above_shift[0.2]

# ---- Predictions for the averages ---------------------------------------
capture = np.outer(P3[:2, 2], P3[2, :2]) / P3[:2, 2].sum()
predicted3 = P3[:2, :2] + capture
predicted4 = P4[:2, :2].copy()
for j in range(2):
    v = chi4[2:, j]
    gram = solve_discrete_lyapunov(chi4[2:, 2:], np.outer(v, v.conj()))
    predicted4[:, j] += np.diag(chi4[:2, 2:] @ gram @ chi4[:2, 2:].conj().T).real


def total(s):
    """Added-amplitude plus inelastic strength from channel 1: |1-S_11|^2 + others."""
    return abs(1 - s[0, 0])**2 + np.sum(abs(s[1:, 0])**2)


# ---- Direct averages below threshold -------------------------------------
x_gl, w_gl = np.polynomial.legendre.leggauss(100)
t_gl, w_gl = (x_gl + 1) / 2, w_gl / 2
result = {}
for start in (10, 20, 40):
    nus = start + t_gl
    tails = [decaying(nu, RADIUS) for nu in nus]
    energies = E_NEW - 0.5 / nus**2
    s3 = np.array([scatter(e, V3, w, False) for e, w in zip(energies, tails)])
    s4 = np.array([scatter(e, V4, w, False) for e, w in zip(energies, tails)])
    w_energy = w_gl / nus**3
    w_energy /= w_energy.sum()
    result[start] = dict(
        nus=nus, s3=s3,
        p_nu=np.tensordot(w_gl, abs(s3)**2, 1),
        p_energy=np.tensordot(w_energy, abs(s3)**2, 1),
        mean_s=np.tensordot(w_gl, s3, 1),
        total3=w_gl @ np.array([total(s) for s in s3]),
        p4=np.tensordot(w_gl, abs(s4)**2, 1),
        total4=w_gl @ np.array([total(s) for s in s4]))
    unit = np.einsum('nki,nkj->nij', s3.conj(), s3)
    assert np.max(abs(unit - np.eye(2))) < 1e-7
    result[start]['err_nu'] = np.max(abs(result[start]['p_nu'] - predicted3))
    result[start]['err_energy'] = np.max(
        abs(result[start]['p_energy'] - predicted3))
    assert result[start]['err_energy'] < 1.0 / start

last = result[40]
z = np.exp(2j * np.pi * last['nus'])[:, None, None]
eliminated = chi3[:2, :2] + z * np.outer(chi3[:2, 2], chi3[2, :2]) / (
    1 - z * chi3[2, 2])
pointwise = np.max(abs(eliminated - last['s3']))
assert pointwise < 0.02                      # energy drift of chi over 3e-4 Eh
assert last['err_nu'] < 5e-3
assert last['err_nu'] < 0.2 * result[10]['err_nu']   # falls as 1/nu^2
assert np.max(abs(last['mean_s'] - chi3[:2, :2])) < 5e-3
assert abs(last['total3'] - total(chi3)) < 1e-2
assert np.max(abs(last['p4'] - predicted4)) < 1e-2
assert abs(last['total4'] - total(chi4)) < 1e-2
assert last['p_nu'][0, 1] - P3[0, 1] > 0.01  # i->j alone is not continuous

# ---- Worked example -------------------------------------------------------
k1_squared = 2 * (E_NEW - OPEN_THRESHOLDS[0])
unit_area = np.pi / k1_squared
p12 = abs(last['s3'][:, 0, 1])**2
print(f"core radius = {RADIUS:.1f} bohr; thresholds = "
      f"{OPEN_THRESHOLDS[0]:.1f}, {OPEN_THRESHOLDS[1]:.1f}, {E_NEW:.1f} hartree")
print("core potential, 3 channels (hartree):")
for row in V3:
    print("  " + "  ".join(f"{v:6.2f}" for v in row))
print("core potential, 4 channels (hartree):")
for row in V4:
    print("  " + "  ".join(f"{v:6.2f}" for v in row))
print(f"largest contour-formula ratio error = {contour_error:.1e}")
print("P = |chi|^2 at threshold, 3 channels (dimensionless):")
for row in P3:
    print("  " + "  ".join(f"{v:.4f}" for v in row))
print(f"|chi_cc| = {abs(chi3[2, 2]):.4f}")
print(f"quantum defect modulo 1 = {np.angle(chi3[2, 2]) / (2 * np.pi) % 1:.4f}")
print(f"twice |Im nu| at the resonance pole = {-np.log(abs(chi3[2, 2])) / np.pi:.4f}")
for k in (0.2, 0.1):
    print(f"above threshold by {k * k / 2:.3f} hartree: "
          f"max change of P = {above_shift[k]:.4f}")
print(f"capture term P13*P32/(P13+P23) = {capture[0, 1]:.4f}")
print(f"predicted <|S12|^2> = {predicted3[0, 1]:.4f}")
for start in (10, 20, 40):
    r = result[start]
    print(f"nu {start}-{start + 1}: <|S12|^2> nu-avg {r['p_nu'][0, 1]:.4f}, "
          f"E-avg {r['p_energy'][0, 1]:.4f}")
    print(f"  max error: nu-avg {r['err_nu']:.1e}, E-avg {r['err_energy']:.1e}")
print(f"|S12|^2 sampled range, nu 40-41: {p12.min():.4f} to {p12.max():.4f}")
print(f"max pointwise error of closed-channel formula = {pointwise:.1e}")
print(f"<S11> below = {last['mean_s'][0, 0]:.4f}; chi11 = {chi3[0, 0]:.4f}")
print(f"k1^2 = {k1_squared:.2f} bohr^-2; pi/k1^2 = {unit_area:.4f} bohr^2")
print(f"sigma 1->2 averaged below = {unit_area * last['p_nu'][0, 1]:.4f} bohr^2")
print(f"sigma 1->2 at threshold from above = {unit_area * P3[0, 1]:.4f} bohr^2")
print(f"sigma 1->3 at threshold from above = {unit_area * P3[0, 2]:.4f} bohr^2")
print(f"added-amplitude + inelastic from 1, averaged below = {unit_area * last['total3']:.4f} bohr^2")
print(f"added-amplitude + inelastic from 1, from above = {unit_area * total(chi3):.4f} bohr^2")
print(f"rise of summed inelastic sigma = {unit_area * capture[0, 0]:.4f} bohr^2")
print(f"4 channels: <|S12|^2> direct {last['p4'][0, 1]:.4f}, "
      f"predicted {predicted4[0, 1]:.4f}, P12 above {P4[0, 1]:.4f}")
print(f"4 channels: spectral radius of chi_cc = "
      f"{max(abs(np.linalg.eigvals(chi4[2:, 2:]))):.4f}")
print(f"4 channels: added-amplitude + inelastic strength below (last digit unconverged) {last['total4']:.4f}, "
      f"above {total(chi4):.4f}")
print("tests ok")
```

It prints:

```
core radius = 2.0 bohr; thresholds = 0.0, 0.3, 0.6 hartree
core potential, 3 channels (hartree):
   -2.00    0.30    0.25
    0.30   -2.00    0.35
    0.25    0.35   -2.00
core potential, 4 channels (hartree):
   -2.00    0.30    0.25    0.40
    0.30   -2.00    0.35   -0.30
    0.25    0.35   -2.00    0.30
    0.40   -0.30    0.30   -1.20
largest contour-formula ratio error = 5.5e-15
P = |chi|^2 at threshold, 3 channels (dimensionless):
  0.6132  0.2322  0.1545
  0.2322  0.3820  0.3858
  0.1545  0.3858  0.4597
|chi_cc| = 0.6780
quantum defect modulo 1 = 0.1291
twice |Im nu| at the resonance pole = 0.1237
above threshold by 0.020 hartree: max change of P = 0.0140
above threshold by 0.005 hartree: max change of P = 0.0035
capture term P13*P32/(P13+P23) = 0.1103
predicted <|S12|^2> = 0.3426
nu 10-11: <|S12|^2> nu-avg 0.3420, E-avg 0.3445
  max error: nu-avg 6.1e-04, E-avg 1.9e-03
nu 20-21: <|S12|^2> nu-avg 0.3424, E-avg 0.3436
  max error: nu-avg 1.5e-04, E-avg 1.0e-03
nu 40-41: <|S12|^2> nu-avg 0.3425, E-avg 0.3431
  max error: nu-avg 3.9e-05, E-avg 5.2e-04
|S12|^2 sampled range, nu 40-41: 0.0007 to 0.8164
max pointwise error of closed-channel formula = 4.9e-04
<S11> below = 0.2114+0.7541j; chi11 = 0.2113+0.7541j
k1^2 = 1.20 bohr^-2; pi/k1^2 = 2.6180 bohr^2
sigma 1->2 averaged below = 0.8967 bohr^2
sigma 1->2 at threshold from above = 0.6080 bohr^2
sigma 1->3 at threshold from above = 0.4045 bohr^2
added-amplitude + inelastic from 1, averaged below = 4.1291 bohr^2
added-amplitude + inelastic from 1, from above = 4.1298 bohr^2
rise of summed inelastic sigma = 0.1157 bohr^2
4 channels: <|S12|^2> direct 0.4202, predicted 0.4202, P12 above 0.3270
4 channels: spectral radius of chi_cc = 0.9320
4 channels: added-amplitude + inelastic strength below (last digit unconverged) 1.9875, above 1.9880
tests ok
```
